# How many ion histories resolve a small range-profile skewness?

## Problem

A Monte Carlo code follows phosphorus ions of about 200 keV into amorphous SiO2 and records the depth $x_i$ at which each ion stops. Take rough values for the mean projected range, $R_p=200$ nm, and for the straggle (the standard deviation of depth), $\sigma=60$ nm. The $N$ histories are independent and carry equal weight, and $N$ counts stopped ions. The asymmetry of the profile is estimated by the sample skewness

$$g=\frac{m_3}{m_2^{3/2}},\qquad m_k=\frac1N\sum_{i=1}^N(x_i-\bar x)^k,$$

where $\bar x$ is the sample mean. A positive $g$ usually goes with a longer tail on the deep side.

(a) Show that for a Gaussian profile the standard error of $g$ tends to $\sqrt{6/N}$ at large $N$.

(b) How many histories make a skewness of 0.05 equal to three standard errors? What does such a skewness mean in nanometres?

(c) Find the variance of $g$ at finite $N$ and judge whether the large-$N$ form was good enough in (b).

(d) If the true skewness is 0.05, how often does a run of that size exceed the threshold? How many histories give a 90 % chance?

## Hints

1. Shifting or stretching the depth axis does not change $g$, so work with $z=(x-R_p)/\sigma$.
2. Write $m_2$ and $m_3$ in terms of the averages of $z$, $z^2$ and $z^3$. Each average deviates from its expected value by an amount of order $N^{-1/2}$. Keep that order and drop products of deviations.
3. For (c), $g$ depends on the direction of the vector of residuals $x_i-\bar x$ but not on its length.
4. For (d), a threshold placed at the expected signal does not guarantee detection. Treat $g$ as a normal variable centred on the true skewness.

## Solution

### (a) The standard error

Let $a_k=\frac1N\sum_i z_i^k$. Expanding the powers of $z_i-a_1$ gives

$$m_2=a_2-a_1^2,\qquad m_3=a_3-3a_1a_2+2a_1^3 .$$

For a Gaussian profile the expected values of $a_1,a_2,a_3$ are $0,1,0$. Write $a_2=1+\delta$. Then $a_1$, $\delta$ and $a_3$ are all of order $N^{-1/2}$, and

$$m_3=a_3-3a_1-3a_1\delta+2a_1^3,\qquad m_2^{-3/2}=1-\tfrac32\delta+O(1/N).$$

Multiplying the two and keeping terms up to order $1/N$,

$$g=(a_3-3a_1)-3a_1\delta-\tfrac32\delta(a_3-3a_1)+\dots=(a_3-3a_1)-\tfrac32\,\delta\,(a_3-a_1)+\dots$$

The leading term is the average of $z^3-3z$ over independent histories. The error of the estimated width enters only in the next term, because it multiplies a third moment that is itself small.

Integration by parts with the Gaussian density gives $\langle z^k\rangle=(k-1)\langle z^{k-2}\rangle$, so $\langle z^2\rangle=1$, $\langle z^4\rangle=3$ and $\langle z^6\rangle=15$. Since $z^3-3z$ has zero mean,

$$\mathrm{Var}\,g\simeq\frac{\langle(z^3-3z)^2\rangle}{N}=\frac{15-6\cdot3+9}{N}=\frac6N .$$

This is the required result. The term $-3z$ comes from measuring depths from the sample mean. With the true mean and width known, the average of $z^3$ would have variance $15/N$. Much of that scatter is a shift of the whole sample, which the sample mean removes.

The dropped term can be sized too. At large $N$, $\delta$ and $a_3-a_1$ are jointly normal, and they are uncorrelated because one is even and the other odd in $z$. Their variances are $2/N$ and $(15-6+1)/N=10/N$. The root mean square of the dropped term is therefore $\frac32\sqrt{20}/N$, and relative to $\sqrt{6/N}$ it is $2.74/\sqrt N$. This predicts 12.2 % at $N=500$ and 4.1 % at $N=4500$. Simulated Gaussian samples give 11.9 % and 4.2 %.

### (b) The number of histories

Set the skewness $\gamma$ equal to three standard errors and square:

$$3\sqrt{\frac6N}=\gamma\quad\Rightarrow\quad N=\frac{54}{\gamma^2}=\frac{54}{0.0025}=21\,600 .$$

The standard error is then $0.05/3=0.0167$. In 1500 simulated Gaussian runs of this size the scatter of $g$ was 0.01705, which is 2.3 % higher. A standard deviation found from 1500 runs is itself uncertain by $1/\sqrt{3000}=1.8$ %, so the two agree.

The inverse square sets the cost of finer resolution. At the same threshold, a skewness of 0.1 needs 5400 histories and one of 0.025 needs 86,400.

To turn skewness into a distance, a definite profile shape is needed. Take a shifted gamma distribution, whose standardized density $p(z)$ obeys

$$\frac{d}{dz}\Big[\Big(1+\frac{\gamma z}{2}\Big)p\Big]=-z\,p .\tag{1}$$

At $\gamma=0$ this is the equation of the Gaussian. At the peak $p'=0$, so (1) reduces to $\gamma/2=-z$. For $\gamma>0$ the peak therefore lies shallower than the mean by

$$\frac{\gamma\sigma}{2}=\frac{0.05\times60\ \text{nm}}{2}=1.5\ \text{nm}.$$

For this profile shape, three standard errors of skewness thus correspond to a peak displacement of 1.5 nm, and one standard error to 0.5 nm. The distance depends on the shape: two half-Gaussians of slightly different widths, joined at the peak, give about $\gamma\sigma=3$ nm for the same skewness. For comparison, the standard error of the mean depth at the same $N$ is $\sigma/\sqrt N=0.41$ nm. That of the straggle is $\sigma/\sqrt{2N}=0.29$ nm, because $m_2/\sigma^2$ has variance $2/N$ and the square root halves a small relative error. The 1500 runs gave 0.413 nm and 0.279 nm. The second lies 3.4 % below its formula, nearly twice the 1.8 % sampling uncertainty, which is an unremarkable deviation.

### (c) The finite-$N$ variance

Let $r_i=z_i-a_1$. For independent Gaussian $z_i$, the variance of each residual is $a=1-1/N$, and the covariance of two different residuals is

$$b=0-\frac1N-\frac1N+\frac1N=-\frac1N .$$

A Gaussian average of a product is the sum over all ways of pairing its factors. In $\langle r_i^3r_j^3\rangle$, one pair can link $i$ with $j$ in $3\times3=9$ ways, leaving one pair within each group. All three pairs can link them in $3!=6$ ways. Hence

$$\langle r_i^3r_j^3\rangle=9a^2b+6b^3 ,\qquad \langle r_i^6\rangle=15a^3 .\tag{2}$$

There are $N$ equal-index terms and $N(N-1)$ others in $m_3^2$, so

$$\langle m_3^2\rangle=\frac{15(N-1)^3}{N^4}-\frac{(N-1)\left[9(N-1)^2+6\right]}{N^4}
=\frac{6(N-1)\left[(N-1)^2-1\right]}{N^4}=\frac{6(N-1)(N-2)}{N^3}.$$

The residuals sum to zero, so their vector lies in a space of $\nu=N-1$ dimensions, where it is an isotropic Gaussian vector. Its squared length $Nm_2$ follows the chi-square distribution with $\nu$ degrees of freedom, whose third moment is $\nu(\nu+2)(\nu+4)$. Therefore

$$\langle m_2^3\rangle=\frac{(N-1)(N+1)(N+3)}{N^3}.$$

Isotropy makes direction and length independent. Since $g$ depends on direction alone, $m_3^2=g^2m_2^3$ averages to $\langle m_3^2\rangle=\langle g^2\rangle\langle m_2^3\rangle$. By symmetry $\langle g\rangle=0$, and

$$\mathrm{Var}\,g=\frac{6(N-2)}{(N+1)(N+3)}\simeq\frac6N\Big(1-\frac6N\Big).$$

For ten histories this gives $48/143=0.3357$. Simulation gives 0.3356, whereas $6/N$ would give 0.6. The large-$N$ form is thus poor for very small samples. At the size found in (b) the correction lowers the required number by about six: the smallest sufficient $N$ (for $N\ge3$) is 21,594. The difference has no practical weight, and "about 21,600" is the appropriate statement.

### (d) The chance of detection

Let $s=\sqrt{6/N}$. With a true skewness of 0.05, $g$ is nearly normal, centred on 0.05, with a standard error still close to $s$. At $N=21\,600$ the threshold $3s$ coincides with the centre, so about half of all runs exceed it. In 1500 simulated runs from the gamma profile, 51.3 % did, with a sampling uncertainty of 1.3 percentage points.

The calculation in (b) therefore fixes the size of the error bar. It does not promise that a single run will reveal the skewness. What the threshold does secure is a low false-alarm rate: for a Gaussian profile, $|g|$ exceeds $3s$ in 0.27 % of runs, in the normal approximation, and $g$ itself, the one-sided test used for the detection rates here, exceeds $3s$ in half as many, 0.135 %.

For 90 % detection the centre must lie 1.2816 standard errors above the threshold, since a normal variable exceeds its mean minus 1.2816 standard deviations with probability 0.9. Then

$$0.05=(3+1.2816)\sqrt{\frac6N}\quad\Rightarrow\quad N=6\left(\frac{4.2816}{0.05}\right)^2\approx44\,000 .$$

Simulation at this size, with 1000 runs, gave 89.7 %. Raising the detection chance from one half to nine tenths doubles the work.

## Variation 1: split trajectories

*Each history is split into $m=4$ branches partway along its path. The final depths of two branches of one history have correlation $\rho=0.8$. All records have equal weight, and depths are jointly Gaussian. How many histories are needed now?*

Let $x$ and $y$ be the standardized depths of two such branches. Equation (2) with $a=1$, $b=\rho$ gives $\langle x^3y^3\rangle=9\rho+6\rho^3$. The same pairing rule gives $\langle x^3y\rangle=3\rho$. Hence

$$\langle(x^3-3x)(y^3-3y)\rangle=9\rho+6\rho^3-9\rho-9\rho+9\rho=6\rho^3 .$$

Each of $M$ records has $m-1$ correlated partners, so

$$\mathrm{Var}\,g\simeq\frac{6M+6M(m-1)\rho^3}{M^2}=\frac6M\left[1+(m-1)\rho^3\right].$$

The bracket is $1+3\times0.512=2.536$. The requirement becomes about 54,800 records, from about 13,700 histories. Counting the records as independent and stopping at 21,600 of them would make the true standard error larger than the quoted one by a factor $\sqrt{2.536}=1.59$.

The limits are sensible. For $\rho=0$ every record counts in full. For $\rho=1$ the bracket equals $m$, the branches are copies, and 21,600 histories are needed again.

Splitting lowers the number of histories but raises the number of branches. Let the shared part of a path cost $c_0$ and each branch $c_1$. Splitting then saves time if $13\,700(c_0+4c_1)<21\,600(c_0+c_1)$, that is, if $c_1$ is below about $0.24\,c_0$. This threshold applies to $m=4$ and $\rho=0.8$, and moving the split point changes both the costs and $\rho$. It need not be met. If the variance of depth built up in proportion to the cost, then $\rho=c_0/(c_0+c_1)=0.8$ would mean $c_1=0.25\,c_0$, and splitting would save nothing.

## Variation 2: a profile that is not Gaussian

*Replace the 6 in $6/N$ by the value for a general profile. Evaluate it for a profile with a weak broad component, and for one with skewness 0.4.*

Let $\mu_k=\langle z^k\rangle$, with $\mu_1=0$, $\mu_2=1$ and $\mu_3=\gamma$. The expansion in (a) now starts from $m_3\simeq a_3-3a_1$ with $a_3$ near $\gamma$, so the width error survives at leading order:

$$g-\gamma\simeq\frac1N\sum_i\left[A_i-\tfrac32\gamma B_i\right],\qquad A=z^3-3z-\gamma,\quad B=z^2-1 .$$

The averages needed are $\langle A^2\rangle=\mu_6-6\mu_4+9-\gamma^2$, $\langle AB\rangle=\mu_5-4\gamma$ and $\langle B^2\rangle=\mu_4-1$. With $\mathrm{Var}\,g\simeq V/N$,

$$V=\langle A^2\rangle-3\gamma\langle AB\rangle+\tfrac94\gamma^2\langle B^2\rangle
=\mu_6-6\mu_4+9-3\gamma\mu_5+\gamma^2\Big(\frac{35}{4}+\frac94\mu_4\Big).$$

The required number is $N=V(3/0.05)^2=3600\,V$.

**Broad component.** Let 5 % of the ions belong to a Gaussian 1.5 times as wide, with the same centre. The variance is $0.95+0.05\times1.5^2=1.0625$ in units of the narrow one. After rescaling to unit variance,

$$\mu_4=\frac{3(0.95+0.05\times1.5^4)}{1.0625^2}=3.197,\qquad
\mu_6=\frac{15(0.95+0.05\times1.5^6)}{1.0625^3}=19.00 .$$

With $\gamma=0$ this gives $V=8.82$ and $N\approx31\,700$, an increase of 47 %. A small population far from the centre matters because the sixth moment weights it heavily.

**Skewness 0.4.** Multiply (1) by $z^k$ and integrate by parts to obtain $\mu_{k+1}=k(\mu_{k-1}+\frac\gamma2\mu_k)$. Successively, $\mu_4=3.24$, $\mu_5=4.192$ and $\mu_6=20.392$. Then $V=7.49$ and $N\approx27\,000$. Here three standard errors resolve a difference of 0.05 from a fixed reference value. Mirroring the profile reverses the sign of the skewness and leaves $V$ unchanged; a different shape with the same skewness generally has a different $V$. For $\gamma=0.05$ itself $V=6.02$, which justifies the use of 6 in (d).

**The real implant.** The range and straggle used here are round illustrative values for phosphorus in amorphous oxide, and the range may be off by tens of per cent. The number of histories in (b) does not depend on them, but the distances in nanometres scale with the straggle, and the surface estimate below depends on the ratio of the two. The skewness of 0.05 is a chosen resolution, not a property of that implant. Real profiles depart from the Gaussian shape. The two illustrations above raise the answer by 25 and 47 %, but they do not bracket the real case. For this implant the skewness is expected to be negative (the longer tail on the shallow side) and several tenths in size, far larger than 0.05, and $V$ for such a profile can lie below 6. In practice $V$ should be estimated from the moments of the simulated depths themselves. The surface matters in another way. The Gaussian places 0.043 % of the ions outside the solid, at $z<-3.33$. Removing them leaves a skewness of 0.016, about a third of the target, which no number of histories removes. It also lowers $V$ to 5.46. A transport code follows each ion until it stops or leaves the solid, so this figure measures the flaw of the Gaussian model and not the actual backscattering. Errors in the stopping and scattering models likewise do not shrink with $N$. In a crystalline target, channelled ions would add a deep tail, for which $V$ must be found afresh. Because the surface cut comes from an assumed profile and not from a transport calculation, the number of launched ions in the output below, which is 21,600 divided by the Gaussian fraction inside the solid, is not an estimate of how many ions a real calculation must launch.

## Values computed for the example and the checks

```
Ion energy, rough: 200 keV
Mean projected range, rough: 200 nm
Range straggle, rough: 60 nm
Target skewness: 0.050 (dimensionless)
Threshold: 3 standard errors
V for Gaussian, quadrature: 6.0000 (dimensionless)
Required N, large-N formula: 21600 histories
Required N, finite-N formula: 21594 histories
Required N for skewness 0.1: 5400 histories
Required N for skewness 0.025: 86400 histories
Skewness standard error, formula: 0.01667
Skewness standard error, simulated: 0.01705
Number of simulated Gaussian runs: 1500
Mean range standard error, formula: 0.408 nm
Mean range standard error, simulated: 0.413 nm
Straggle standard error, formula: 0.289 nm
Straggle standard error, simulated: 0.279 nm
Two-sided Gaussian false alarm: 0.27 %
Variance of g at N=10, formula: 0.3357
Variance of g at N=10, simulated: 0.3356
Variance 6/N at N=10: 0.6000
Expansion remainder / SE, N=500: 11.9 %
Expansion remainder / SE, N=4500: 4.2 %
Detection rate at N=21600: 51.3 %
Normal quantile for 90 % detection: 1.2816
Required N for 90 % detection: 43997 histories
Detection rate at N=43997: 89.7 %
Mean minus peak depth, gamma profile: 1.50 nm
Split records per history: 4
Pair correlation of split records: 0.80
Variance inflation from splitting: 2.536
Split records required: 54778 records
Split histories required: 13694
Broad component fraction: 5 %
Broad component relative width: 1.5
V with broad component: 8.819
Required N, broad component: 31749 histories
V for gamma skewness 0.05: 6.023
V for skewness magnitude 0.4: 7.488
N for 3 SE = 0.05 there: 26957 histories
Gaussian tail outside surface: 0.0429 %
Skewness after surface cut: 0.0157
V after surface cut: 5.464
Launched ions for required N: 21610
```
